# Sharp-cutoff long-range dopant charge: unit charge and a finite potential: test program

```python
"""Long-range dopant charge with a sharp Fourier cutoff: tests and example.

Result under test: keeping only |k| < kc of a unit point charge gives
    rho(r) = kc^3/(2 pi^2) (sin x - x cos x)/x^3,   x = kc r,
    f(r)   = (2/pi) Si(x)/r,   potential = C f,   C = e/(4 pi eps).
f(0) = 2 kc/pi is finite. The charge is one on a periodic mesh, and one in
open space with damping, for slabs and for cubes; the charge in a sphere,
Q = (2/pi)(Si X - sin X) with X = kc R, oscillates and has no limit.
Lengths are in nm, potentials in V, densities in nm^-3 unless labelled.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.fft import dstn, idstn
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import sici, ive

pi = np.pi


def shape(x):
    """(sin x - x cos x)/x^3 with its series near zero."""
    x = np.asarray(x, dtype=float)
    safe = np.where(x < 0.02, 1.0, x)
    full = (np.sin(safe) - safe * np.cos(safe)) / safe**3
    return np.where(x < 0.02, 1 / 3 - x**2 / 30 + x**4 / 840, full)


def density(r, kc):
    return kc**3 / (2 * pi**2) * shape(kc * np.asarray(r))


def potential(r, kc):
    r = np.asarray(r, dtype=float)
    safe = np.where(r < 1e-12, 1.0, r)
    return np.where(r < 1e-12, 2 * kc / pi,
                    2 / pi * sici(kc * safe)[0] / safe)


def sphere_charge(x):
    return 2 / pi * (sici(x)[0] - np.sin(x))


def panel_integral(func, a, b):
    """Gauss-Legendre quadrature on panels about 2 wide."""
    node, weight = np.polynomial.legendre.leggauss(16)
    edge = np.linspace(a, b, int((b - a) / 2) + 2)
    half = np.diff(edge)[:, None] / 2
    points = edge[:-1, None] + half * (node + 1)
    return float(np.sum(func(points) * weight * half))


def deposit(positions, box, n, kc):
    """Donor number density on an n^3 periodic mesh, and kept mode count."""
    assert kc < pi * n / box, "mesh too coarse for this cutoff"
    index = np.fft.fftfreq(n, 1 / n) * 2 * pi / box
    grid = np.stack(np.meshgrid(index, index, index, indexing="ij"), -1)
    keep = np.sum(grid**2, axis=-1) < kc**2
    phases = np.exp(-1j * positions @ grid[keep].T)
    spectrum = np.zeros((n, n, n), dtype=complex)
    spectrum[keep] = phases.sum(axis=0) / box**3
    field = np.fft.ifftn(spectrum) * n**3
    assert np.max(abs(field.imag)) < 1e-10 * np.max(abs(field.real))
    return field.real, int(keep.sum())


# ---- example parameters: n-type silicon, rough typical values
temperature = 300.0
doping_cm3 = 1e18
eps_si, eps_ox = 11.7, 3.9
mass_l, mass_t = 0.98, 0.19
donor_level = 0.045
doping = doping_cm3 * 1e-21
kc = 2 * doping ** (1 / 3)
coulomb = const.e / (4 * pi * const.epsilon_0 * eps_si) * 1e9
kT = const.k * temperature / const.e

# ---- closed forms against the Fourier integrals that define them
for r in (0.7, 5.0, 23.0, 61.0):
    rho_def = quad(lambda k: k**2 * np.sinc(k * r / pi), 0, kc,
                   epsabs=1e-15)[0] / (2 * pi**2)
    f_def = 2 / pi * quad(lambda k: np.sinc(k * r / pi), 0, kc)[0]
    assert abs(rho_def - density(r, kc)) < 1e-9 * density(0, kc)
    assert abs(f_def - potential(r, kc)) < 1e-9 * kc
    step = 1e-3
    slope = (potential(r + step, kc) - potential(r - step, kc)) / (2 * step)
    assert abs(-slope - sphere_charge(kc * r) / r**2) < 1e-7 * kc**2

# ---- charge in spheres: formula and the lasting oscillation


def radial(x):
    return 2 / pi * x**2 * shape(x)


def density_zero(n):
    return brentq(lambda x: np.sin(x) - x * np.cos(x),
                  n * pi + 1e-9, (n + 0.5) * pi)


for x_end in (1.0, 4.0, 17.0):
    assert abs(panel_integral(radial, 0, x_end)
               - sphere_charge(x_end)) < 1e-10
far_low = panel_integral(radial, 0, density_zero(190))
far_high = panel_integral(radial, 0, density_zero(191))
assert abs(far_low - (1 - 2 / pi)) < 1e-4
assert abs(far_high - (1 + 2 / pi)) < 1e-4

# ---- unit charge with damping
for damping in (0.01, 0.001):
    damped = panel_integral(lambda x: radial(x) * np.exp(-damping * x),
                            0, 32 / damping)
    closed = 2 / pi * (np.arctan(1 / damping) - damping / (1 + damping**2))
    assert abs(damped - closed) < 1e-8
assert abs(damped - 1) < 2e-3

# ---- density summed over a plane: (kc/pi) sin(x)/x
for start in (1.0, 2.5):
    plane = mp.quadosc(lambda y: (mp.sin(y) - y * mp.cos(y)) / y**2,
                       [start, mp.inf], omega=1)
    assert abs(float(plane) - np.sin(start) / start) < 1e-8

# ---- charge in cubes, by direct quadrature of the density


def cube_charge(half_edge):
    node, weight = np.polynomial.legendre.leggauss(80)
    p, w = half_edge * (node + 1) / 2, half_edge * weight / 2
    r = np.sqrt(p[:, None, None]**2 + p[None, :, None]**2 + p**2)
    return 8 / (2 * pi**2) * np.einsum("ijk,i,j,k", shape(r), w, w, w,
                                       optimize=True)


cube = {x: cube_charge(x) for x in (10.0, 20.0, 40.0, 60.0)}
for x in (20.0, 40.0, 60.0):
    leading = 1 - 6 / pi * np.cos(x) / x
    assert abs(cube[x] - leading) * x**1.5 < 3.0

# ---- mesh deposit against a damped sum over periodic images
test_kc = 2 * pi * 2.639
donor = np.array([0.137, 0.291, 0.643])
mesh, _ = deposit(donor[None, :], 1.0, 8, test_kc)
shift = np.arange(-32, 33)
for node in ((1, 2, 5), (4, 0, 3), (7, 6, 2)):
    d = np.array(node) / 8 - donor
    r2 = ((d[0] + shift)[:, None, None]**2
          + (d[1] + shift)[None, :, None]**2 + (d[2] + shift)**2)
    images = np.sum(density(np.sqrt(r2), test_kc) * np.exp(-0.17**2 * r2))
    assert abs(images - mesh[node]) < 1e-4 * density(0, test_kc)

# ---- one donor in the example box: mode sum versus naive sampling
box, n_mesh = 100.0, 32
cell = box / n_mesh
place = np.array([41.3, 57.9, 22.2])
single, modes = deposit(place[None, :], box, n_mesh, kc)
mesh_total = single.sum() * cell**3
axis = np.arange(n_mesh) * cell
near = [(axis - c + box / 2) % box - box / 2 for c in place]
distance = np.sqrt(near[0][:, None, None]**2
                   + near[1][None, :, None]**2 + near[2]**2)
naive_total = density(distance, kc).sum() * cell**3
assert abs(mesh_total - 1) < 1e-10
assert abs(naive_total - 1) > 0.05

# ---- random donors: fluctuation of the smeared density
parseval = panel_integral(lambda x: x**2 * shape(x)**2, 0, 2000) + 1 / 4000
assert abs(parseval - pi / 6) < 1e-5
rng = np.random.default_rng(7)
n_donors = int(round(doping * box**3))
variances, negative = [], []
for _ in range(40):
    sample, _ = deposit(rng.random((n_donors, 3)) * box, box, n_mesh, kc)
    variances.append(np.mean((sample / doping - 1)**2))
    negative.append(np.mean(sample < 0))
rms_mesh = np.sqrt(np.mean(variances))
rms_modes = np.sqrt((modes - 1) / n_donors)
rms_open = np.sqrt(kc**3 / (6 * pi**2 * doping))
assert abs(rms_mesh**2 / rms_modes**2 - 1) < 0.08

# ---- truncation at the first zero of the density, then renormalisation
zero = density_zero(1)
raw_charge = sphere_charge(zero)
cut_ratio = (1 - np.sin(zero) / zero) / raw_charge
cut_direct = (panel_integral(lambda x: x * shape(x), 0, zero)
              / panel_integral(radial, 0, zero))
assert abs(cut_ratio - cut_direct) < 1e-9

# ---- device-like Poisson solve with fixed boundary values


def solve_box(edge, n, smeared):
    """Seven-point solve of -Laplace f = 4 pi rho; returns f and exact r."""
    h = edge / (n + 1)
    q = (np.arange(n + 2) - (n + 1) / 2) * h
    r = np.sqrt(q[:, None, None]**2 + q[None, :, None]**2 + q**2)
    inner = (slice(1, -1),) * 3
    if smeared:
        wall = potential(r, kc)
        source = 4 * pi * density(r[inner], kc)
    else:
        wall = 1 / np.maximum(r, h)
        source = np.zeros((n, n, n))
        source[(n // 2,) * 3] = 4 * pi / h**3
    wall[inner] = 0
    for ax in range(3):
        for move in (-1, 1):
            source = source + np.roll(wall, move, axis=ax)[inner] / h**2
    lam = 4 / h**2 * np.sin(pi * np.arange(1, n + 1) / (2 * (n + 1)))**2
    total = lam[:, None, None] + lam[None, :, None] + lam
    return idstn(dstn(source, type=1) / total, type=1), r[inner], h


green = quad(lambda t: ive(0, 2 * t)**3, 0, 200, limit=400)[0]
green += 2 * (4 * pi)**-1.5 / np.sqrt(200)
device_edge, rows, errors = 40.0, [], []
for n in (15, 31, 63):
    f_smear, r_in, h = solve_box(device_edge, n, True)
    f_point, _, _ = solve_box(device_edge, n, False)
    centre = (n // 2,) * 3
    rows.append((h, f_point[centre] * coulomb, f_smear[centre] * coulomb))
    errors.append(f_smear[centre] - 2 * kc / pi)
    assert abs(f_point[centre] * h / (4 * pi * green) - 1) < 0.01
assert np.max(abs(f_smear - potential(r_in, kc))) < 1e-3 * 2 * kc / pi
for coarse, fine in zip(errors, errors[1:]):
    assert 3.5 < coarse / fine < 4.5

# ---- largest field of the smeared donor
best = minimize_scalar(lambda x: -sphere_charge(x) / x**2,
                       bounds=(1, 4.4), method="bounded")
field_max = -best.fun * kc**2 * coulomb * 1e4      # V/nm to kV/cm

# ---- size of neglected effects
mass_dos = (mass_l * mass_t**2)**(1 / 3)
band_density = 12 * (2 * pi * mass_dos * const.m_e * const.k * temperature
                     / const.h**2)**1.5 * 1e-6


def occupied(eta, power):
    return quad(lambda u: 2 * u**power / (1 + np.exp(u**2 - eta)), 0, 12)[0]


def fermi_half(eta):
    return 2 / np.sqrt(pi) * occupied(eta, 2)


eta = brentq(lambda e: fermi_half(e) - doping_cm3 / band_density, -12, 8)
kappa_boltz = np.sqrt(4 * pi * coulomb * doping / kT)
kappa_fermi = kappa_boltz * np.sqrt(occupied(eta, 0) / np.sqrt(pi)
                                    / fermi_half(eta))
a_ion = 2 * doping_cm3 / band_density * np.exp(donor_level / kT)
ionised = (-1 + np.sqrt(1 + 4 * a_ion)) / (2 * a_ion)


def wavelength(mass):
    return const.h / np.sqrt(2 * pi * mass * const.m_e * const.k
                             * temperature) * 1e9


def short_range(r):
    return coulomb * (1 / r - potential(r, kc)) * 1e3


oxide_gap = 5.0
image = (coulomb * (eps_si - eps_ox) / (eps_si + eps_ox)
         / (2 * oxide_gap) * 1e3)
plane_kept = 0.5 + sici(kc * oxide_gap)[0] / pi

print(f"temperature {temperature:.0f} K, kT/e {kT*1e3:.2f} mV")
print(f"donor density {doping_cm3:.1e} cm^-3")
print(f"relative permittivity: silicon {eps_si}, oxide {eps_ox}")
print(f"C = e/(4 pi eps) {coulomb:.4f} V nm")
print(f"mean donor spacing N^(-1/3) {doping**(-1/3):.2f} nm")
print(f"cutoff kc = 2 N^(1/3) {kc:.4f} nm^-1")
print(f"central density of one donor {density(0, kc)*1e21:.3e} cm^-3")
print(f"central potential, closed form {2*kc/pi*coulomb*1e3:.3f} mV")
print(f"largest smeared field {field_max:.3f} kV/cm")
print(f"radius of largest field {best.x/kc:.2f} nm")
print(f"point-charge field at 1 nm {coulomb*1e4:.1f} kV/cm")
for i in (1, 2, 3, 4):
    z = density_zero(i)
    print(f"density zero {i}: x {z:.4f}, radius {z/kc:.2f} nm, "
          f"sphere charge {sphere_charge(z):.4f} e")
print(f"far sphere charge extremes {far_low:.4f} and {far_high:.4f} e")
print(f"damped total charge, damping {damping}: {damped:.5f} e")
for x, value in cube.items():
    print(f"cube half-edge {x/kc:.0f} nm (kc L = {x:.0f}): "
          f"charge {value:.4f} e")
print(f"periodic box edge {box:.0f} nm, mesh {n_mesh}^3, "
      f"spacing {cell:.3f} nm")
print(f"mesh limit pi/h {pi/cell:.4f} nm^-1, kept modes {modes}")
print(f"one donor, mode deposit: mesh charge {mesh_total:.10f} e")
print(f"one donor, sampled closed form: mesh charge {naive_total:.4f} e")
print(f"truncated at first zero: raw charge {raw_charge:.4f} e")
print(f"truncated, renormalised / sharp central potential {cut_ratio:.4f}")
print(f"lattice Green function at origin {green:.5f}")
print(f"fixed-boundary box edge {device_edge:.0f} nm")
for (h, point, smear), err in zip(rows, errors):
    print(f"h {h:.3f} nm: point peak {point*1e3:.2f} mV, "
          f"smeared peak {smear*1e3:.4f} mV, "
          f"smeared error {err*coulomb*1e6:.2f} uV")
print(f"random donors {n_donors}, realisations {len(variances)}")
print(f"relative rms density: mesh {rms_mesh:.4f}, modes {rms_modes:.4f}, "
      f"open space {rms_open:.4f}")
print(f"mesh fraction with negative density {np.mean(negative)*100:.3f} %")
print(f"inverse screening length: Boltzmann {kappa_boltz:.4f}, "
      f"Fermi {kappa_fermi:.4f} nm^-1")
print(f"effective band density {band_density:.3e} cm^-3")
print(f"ionised fraction, isolated {donor_level*1e3:.0f} meV level "
      f"{ionised:.3f}")
for r in (1.0, 5.0, 10.0):
    print(f"omitted short-range potential at {r:.0f} nm "
          f"{short_range(r):.3f} mV")
print(f"masses: longitudinal {mass_l}, transverse {mass_t} m_e")
print(f"thermal wavelengths: longitudinal {wavelength(mass_l):.2f}, "
      f"transverse {wavelength(mass_t):.2f} nm")
print(f"oxide image potential, donor {oxide_gap:.0f} nm away, at donor "
      f"{image:.2f} mV")
print(f"charge kept if a plane {oxide_gap:.0f} nm away cuts density "
      f"{plane_kept:.4f} e")
print(f"one-donor field / 300 kV/cm light-doping breakdown {field_max/300:.4f}")
print("no test failed")
```

Output:

```
temperature 300 K, kT/e 25.85 mV
donor density 1.0e+18 cm^-3
relative permittivity: silicon 11.7, oxide 3.9
C = e/(4 pi eps) 0.1231 V nm
mean donor spacing N^(-1/3) 10.00 nm
cutoff kc = 2 N^(1/3) 0.2000 nm^-1
central density of one donor 1.351e+17 cm^-3
central potential, closed form 15.670 mV
largest smeared field 5.985 kV/cm
radius of largest field 13.91 nm
point-charge field at 1 nm 1230.7 kV/cm
density zero 1: x 4.4934, radius 22.47 nm, sphere charge 1.6754 e
density zero 2: x 7.7253, radius 38.63 nm, sphere charge 0.3486 e
density zero 3: x 10.9041, radius 54.52 nm, sphere charge 1.6443 e
density zero 4: x 14.0662, radius 70.33 nm, sphere charge 0.3587 e
far sphere charge extremes 0.3634 and 1.6366 e
damped total charge, damping 0.001: 0.99873 e
cube half-edge 50 nm (kc L = 10): charge 1.1325 e
cube half-edge 100 nm (kc L = 20): charge 0.9415 e
cube half-edge 200 nm (kc L = 40): charge 1.0362 e
cube half-edge 300 nm (kc L = 60): charge 1.0276 e
periodic box edge 100 nm, mesh 32^3, spacing 3.125 nm
mesh limit pi/h 1.0053 nm^-1, kept modes 147
one donor, mode deposit: mesh charge 1.0000000000 e
one donor, sampled closed form: mesh charge 1.1326 e
truncated at first zero: raw charge 1.6754 e
truncated, renormalised / sharp central potential 0.7265
lattice Green function at origin 0.25273
fixed-boundary box edge 40 nm
h 2.500 nm: point peak 156.34 mV, smeared peak 15.7357 mV, smeared error 65.46 uV
h 1.250 nm: point peak 312.70 mV, smeared peak 15.6866 mV, smeared error 16.33 uV
h 0.625 nm: point peak 625.39 mV, smeared peak 15.6743 mV, smeared error 4.08 uV
random donors 1000, realisations 40
relative rms density: mesh 0.3776, modes 0.3821, open space 0.3676
mesh fraction with negative density 0.235 %
inverse screening length: Boltzmann 0.2446, Fermi 0.2431 nm^-1
effective band density 2.832e+19 cm^-3
ionised fraction, isolated 45 meV level 0.765
omitted short-range potential at 1 nm 107.438 mV
omitted short-range potential at 5 nm 9.789 mV
omitted short-range potential at 10 nm -0.271 mV
masses: longitudinal 0.98, transverse 0.19 m_e
thermal wavelengths: longitudinal 4.35, transverse 9.87 nm
oxide image potential, donor 5 nm away, at donor 6.15 mV
charge kept if a plane 5 nm away cuts density 0.8011 e
one-donor field / 300 kV/cm light-doping breakdown 0.0199
no test failed
```
